# Rotational Raman Scattering of a Linear Rotor and the Nitrogen Spectrum

## The problem

A gas of linear molecules is lit by a laser whose frequency is far below every electronic absorption. Each molecule is a rigid rotor in a closed-shell electronic state: its axis is the unit vector $\mathbf n$, its states are the spherical harmonics $Y_{JM}(\mathbf n)$, and its energies are $hcBJ(J+1)$, with $B$ in cm$^{-1}$. The polarizability is $\alpha_\parallel$ along the axis and $\alpha_\perp$ across it. All orientations are equally likely.

1. Separate the polarizability tensor into a part that does not depend on orientation and a part that does. Define a normalized share $b(J\to J')$ of the orientation-dependent scattering that leads from level $J$ to level $J'$.
2. Find which $J'$ can be reached, and find $b(J\to J')$ for each of them.
3. Find the positions of the shifted lines.
4. Find the nuclear-spin weights of the levels of $^{14}$N$_2$. The nucleus $^{14}$N has spin 1.
5. Predict the shifts and relative powers of the rotational Raman lines of $^{14}$N$_2$ at 300 K for a 532 nm laser. Which line is strongest? How good is the rigid-rotor assumption?

## Hints

**Hint 1.** The induced dipole is $\mu_i=\sum_j\alpha_{ij}E_j$. Write $\alpha_{ij}$ with $\delta_{ij}$ and $n_in_j$, then make the second part traceless.

**Hint 2.** Write a squared matrix element as a double integral over two directions $\mathbf n$ and $\mathbf n'$. The sums over $M$ and $M'$ can then be done with the addition theorem
$$\sum_M Y_{JM}(\mathbf n)Y^*_{JM}(\mathbf n')=\frac{2J+1}{4\pi}P_J(\mathbf n\cdot\mathbf n').$$
What remains is one integral over Legendre polynomials, for which the recurrence for $xP_J(x)$ is enough.

**Hint 3.** Energy is conserved between the photon and the molecule.

**Hint 4.** Exchanging the nuclei reverses $\mathbf n$. Nuclei of integer spin are bosons.

**Hint 5.** The power radiated by an oscillating dipole grows as the fourth power of its frequency. Multiply this by the population and the share $b$.

## Full solution

### 1. The polarizability and the share b

A field along $\mathbf n$ meets $\alpha_\parallel$ and a field across it meets $\alpha_\perp$, so
$$\alpha_{ij}=\alpha_\perp\delta_{ij}+(\alpha_\parallel-\alpha_\perp)n_in_j .$$
Add and subtract $\delta_{ij}/3$ next to $n_in_j$:
$$\alpha_{ij}=\bar\alpha\,\delta_{ij}+\Delta\alpha\,T_{ij},\qquad T_{ij}=n_in_j-\tfrac13\delta_{ij},$$
with $\Delta\alpha=\alpha_\parallel-\alpha_\perp$ and $\bar\alpha=\alpha_\perp+\Delta\alpha/3=(\alpha_\parallel+2\alpha_\perp)/3$.

The first part multiplies the rotor state by a number. Since the $Y_{JM}$ are orthogonal, it leaves $J$ and $M$ unchanged and scatters light without a shift. A change of $J$ therefore requires $T_{ij}$, and hence $\Delta\alpha\neq0$. A permanent dipole moment is not needed, so N$_2$ can have a rotational Raman spectrum.

To normalize the share, sum the squared elements of $T$ over all final states. By completeness this gives the expectation value of $\sum_{ij}T_{ij}^2$. Because $\sum_in_i^2=1$,
$$\sum_{ij}T_{ij}^2=\sum_{ij}n_i^2n_j^2-\tfrac23\sum_in_i^2+\tfrac19\sum_{ij}\delta_{ij}=1-\tfrac23+\tfrac13=\tfrac23 .$$
This is independent of orientation. We therefore define
$$b(J\to J')=\frac32\,\frac1{2J+1}\sum_{MM'}\sum_{ij}\left|\langle J'M'|T_{ij}|JM\rangle\right|^2,$$
an average over initial $M$ and a sum over final $M'$. The shares from a given $J$ add up to 1. They are called Placzek–Teller coefficients.

### 2. Selection rule and coefficients

**Reduction to one integral.** Write one factor of the squared element as an integral over $\mathbf n$ and its complex conjugate as an integral over $\mathbf n'$. With $x=\mathbf n\cdot\mathbf n'$, the addition theorem turns the sums over $M$ and $M'$ into
$$\frac{(2J+1)(2J'+1)}{16\pi^2}P_J(x)P_{J'}(x).$$
The tensors contract to
$$\sum_{ij}T_{ij}(\mathbf n)T_{ij}(\mathbf n')=x^2-\tfrac13-\tfrac13+\tfrac39=x^2-\tfrac13=\tfrac23P_2(x),$$
since $P_2=(3x^2-1)/2$. The integrand depends on $x$ alone. One direction then gives $4\pi$, and the azimuth of the other about it gives $2\pi$. Together,
$$b(J\to J')=\frac32\,\frac{1}{2J+1}\,\frac{(2J+1)(2J'+1)}{16\pi^2}\,8\pi^2\,\frac23\int_{-1}^1P_JP_2P_{J'}\,dx$$
$$=\frac{2J'+1}{2}\int_{-1}^1P_JP_2P_{J'}\,dx .$$

Legendre polynomials obey $\int_{-1}^1P_KP_{K'}dx=2\delta_{KK'}/(2K+1)$. The last expression is therefore the coefficient of $P_{J'}$ when the product $P_2P_J$ is expanded in Legendre polynomials:
$$P_2(x)P_J(x)=\sum_{J'}b(J\to J')P_{J'}(x).$$

**The expansion.** The recurrence is
$$xP_J=\frac{(J+1)P_{J+1}+JP_{J-1}}{2J+1}.$$
Multiply by $x$ and use the recurrence again on $xP_{J+1}$ and $xP_{J-1}$:
$$x^2P_J=\frac{J+1}{2J+1}\,\frac{(J+2)P_{J+2}+(J+1)P_J}{2J+3}+\frac{J}{2J+1}\,\frac{JP_J+(J-1)P_{J-2}}{2J-1}.$$
Only $P_{J+2}$, $P_J$ and $P_{J-2}$ occur. This is the selection rule $\Delta J=0,\pm2$, where $\Delta J=J'-J$. Terms with a negative index have zero coefficients for $J=0$ and $J=1$.

Since $P_2P_J=\frac32x^2P_J-\frac12P_J$, the outer coefficients are $\frac32$ times those above:
$$b(J\to J+2)=\frac{3(J+1)(J+2)}{2(2J+1)(2J+3)},$$
$$b(J\to J-2)=\frac{3J(J-1)}{2(2J+1)(2J-1)}.$$

For the middle one, first collect the coefficient of $P_J$ in $x^2P_J$:
$$\frac{(J+1)^2(2J-1)+J^2(2J+3)}{(2J+1)(2J-1)(2J+3)}=\frac{4J^3+6J^2-1}{(2J+1)(2J-1)(2J+3)}.$$
The numerator equals $(2J+1)(2J^2+2J-1)$, so a factor cancels. Then, with $(2J-1)(2J+3)=4J^2+4J-3$,
$$b(J\to J)=\frac{3(2J^2+2J-1)-(4J^2+4J-3)}{2(2J-1)(2J+3)}=\frac{J(J+1)}{(2J-1)(2J+3)}.$$

Setting $x=1$ in the expansion, where every $P_J$ equals 1, confirms that the three shares add up to 1. For $J=0$ they are 1, 0 and 0: all anisotropic scattering from the lowest level goes to $J=2$. For large $J$, $b(J\to J+2)$ and $b(J\to J-2)$ both tend to $\frac38$, and $b(J\to J)$ tends to $\frac14$. The numerical check compares the formulas with explicit matrix elements and with Legendre products.

**Polarized light.** An experiment sees particular components of $T$, not the sum over all $ij$. The sum over $M$ and $M'$ has no preferred direction, and $T$ is symmetric and traceless. This fixes the form
$$\frac1{2J+1}\sum_{MM'}\langle J'M'|T_{ij}|JM\rangle\langle J'M'|T_{kl}|JM\rangle^*$$
$$=C\left(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}-\tfrac23\delta_{ij}\delta_{kl}\right).$$
Setting $k=i$, $l=j$ and summing gives $C(9+3-2)=10C$. By the definition of $b$ this is $\frac23b$, so $C=b/15$. The strength is then $\frac43C=4b/45$ for scattered light polarized along the incident field ($zz$), and $C=3b/45$ for the perpendicular polarization ($zx$), in units of $\Delta\alpha^2$. Their ratio is $\frac34$ for every shifted line. The geometry multiplies all shifted lines by a common factor, so $b$ suffices for relative powers.

### 3. Line positions

The $\Delta J=0$ scattering is unshifted (Rayleigh scattering). In a Stokes process the molecule goes from $J$ to $J+2$ and the photon loses the energy difference. In cm$^{-1}$ the loss is
$$s_J=B[(J+2)(J+3)-J(J+1)]=B(4J+6)=4B\left(J+\tfrac32\right).$$
The Stokes line lies at $\nu_0-s_J$, where $\nu_0$ is the laser wavenumber. The anti-Stokes process $J+2\to J$ gives a line at $\nu_0+s_J$. In both cases $J$ denotes the lower level. The first lines lie $6B$ from the laser line, and successive lines are $4B$ apart.

For large $J$ there is a classical picture. The rotation frequency, as a wavenumber, is $d[BJ(J+1)]/dJ\approx2BJ$. Reversing the axis leaves $n_in_j$ unchanged, so the polarizability repeats twice per turn and modulates the scattered light at $4BJ$. This is the leading part of $s_J$.

### 4. Nuclear-spin weights

The total wavefunction must be symmetric under exchange of two $^{14}$N nuclei. Exchange reverses $\mathbf n$, which multiplies the rotational function by $(-1)^J$. The vibrational function depends on the bond length alone and does not change. The electronic ground state, $^1\Sigma_g^+$, is symmetric under the exchange. Even $J$ therefore needs a symmetric spin function, and odd $J$ an antisymmetric one.

Each nucleus has three spin states, giving nine products. Three have equal spin projections and are symmetric. The other six form three pairs, and each pair gives one symmetric sum and one antisymmetric difference. Thus
$$g_J=6\ \text{for even }J,\qquad g_J=3\ \text{for odd }J.$$
Since $\Delta J=\pm2$ joins levels of equal parity, each line carries a single weight.

### 5. The nitrogen spectrum at 300 K

**Relative power.** The population of level $J$ is proportional to $g_J(2J+1)e^{-hcBJ(J+1)/kT}$. With the dipole factor, the Stokes power is
$$I_S(J)\propto(\nu_0-s_J)^4\,g_J\,(2J+1)\,b(J\to J+2)\,e^{-hcBJ(J+1)/kT}.$$
A detector that counts photons measures power divided by photon energy, which leaves a third power of the wavenumber.

The anti-Stokes line starts from $J+2$. The formulas for $b$ give
$$(2J+5)\,b(J+2\to J)=\frac{3(J+1)(J+2)}{2(2J+3)}=(2J+1)\,b(J\to J+2).$$
The spin weights are also equal, so
$$\frac{I_A(J)}{I_S(J)}=\left(\frac{\nu_0+s_J}{\nu_0-s_J}\right)^4e^{-hcs_J/kT}.$$

**Molecular data.** A potential curve computed with the PBE0 functional and the cc-pVTZ basis has its minimum at 1.090 Å. Averaging $\hbar^2/(2\mu r^2)$ over the lowest vibrational state, with $\mu$ the reduced mass and $r$ the bond length, gives $B=2.0186$ cm$^{-1}$. The value at the minimum is 2.0262 cm$^{-1}$. These digits serve comparisons within the model. The larger cc-pVQZ basis shortens the bond to 1.089 Å and raises $B$ by 0.004 cm$^{-1}$. The measured value for the lowest vibrational state is 1.990 cm$^{-1}$, so the computed $B$ is 1.5% too large, and this error enters every shift in proportion: the measured $s_6$ is 59.7 cm$^{-1}$, against 60.6 below. The relative powers are much less sensitive; with the measured $B$ the Stokes entries for $J=0$, 4, 8 and 12 become 26.9, 90.4, 95.0 and 60.2.

With the aug-cc-pVDZ basis, PBE0 gives $\alpha_\parallel=14.8$ and $\alpha_\perp=9.9$ atomic units. These values come from one small basis, and their convergence is not established. What matters here is that the anisotropy, about 5 atomic units, is not zero, so the lines are allowed. For a rigid rotor its size cancels from the relative powers.

**Shifts.** The first shift is $6B=12.1$ cm$^{-1}$ and the spacing is $4B=8.07$ cm$^{-1}$. For $J=6$,
$$s_6=4(2.0186)(7.5)=60.6\ \text{cm}^{-1}.$$

**Powers.** At 300 K, $kT/hc=208.51$ cm$^{-1}$. Compare the Stokes lines from $J=5$ and $J=6$. Their Boltzmann factors are
$$e^{-30(2.0186)/208.51}=0.748,\qquad e^{-42(2.0186)/208.51}=0.666.$$
Without the frequency factor, the ratio of powers is
$$\frac{3\times11\times0.4406\times0.748}{6\times13\times0.4308\times0.666}=0.486.$$
With $\nu_0=18797.0$ cm$^{-1}$, the frequency factor is $(18744.5/18736.4)^4=1.002$, which brings the ratio to 0.487. The table sets the strongest Stokes line to 100.

| $J$ | $s_J$ (cm$^{-1}$) | Stokes | anti-Stokes |
|---:|---:|---:|---:|
| 0 | 12.1 | 27.1 | 25.7 |
| 1 | 20.2 | 23.9 | 21.9 |
| 2 | 28.3 | 65.5 | 57.9 |
| 3 | 36.3 | 40.0 | 34.1 |
| 4 | 44.4 | 90.7 | 74.7 |
| 5 | 52.5 | 48.7 | 38.7 |
| 6 | 60.6 | 100.0 | 76.7 |
| 7 | 68.6 | 49.4 | 36.6 |
| 8 | 76.7 | 94.6 | 67.6 |
| 10 | 92.9 | 79.0 | 52.7 |
| 12 | 109.0 | 59.3 | 36.8 |

**The strongest line.** Leave out $g_J$ and the slowly varying frequency factor, and treat $J$ as continuous. With $y=J+\frac32$,
$$(2J+1)\,b(J\to J+2)=\frac{3(y^2-\frac14)}{4y}\approx\frac{3y}{4}.$$
Setting the derivative of $\ln y-hcBJ(J+1)/kT$ to zero gives
$$\frac1{J+\frac32}=\frac{hcB}{kT}(2J+1).$$
Multiply out and use $(J+\frac12)(J+\frac32)=(J+1)^2-\frac14$:
$$J_{\max}\approx\sqrt{\frac{kT}{2hcB}+\frac14}-1=\sqrt{51.65+0.25}-1=6.20 .$$
The full envelope, with the frequency factor, peaks at 6.19. The estimate requires $kT\gg hcB$, so that the peak lies at large $y$. The nearest integer is even and has the larger spin weight, so the Stokes line from $J=6$ is strongest. It appears at 533.7 nm. The strongest anti-Stokes line is $8\to6$.

**The alternation.** The line from $J=6$ is 2.04 times the mean of its two neighbours. Without spin weights the ratio would be 1.02, because the envelope is curved at its top. The spin weights supply the factor 2. At low $J$, two adjacent lines can hide it: the lines from $J=0$ and $J=1$ have powers 27.1 and 23.9, because the steep rise of the envelope offsets most of the spin factor.

**Limits of the rigid rotor.** Rotation stretches the bond. Let $u$ be the small extension, $k_s$ the force constant and $r_e$ the equilibrium length. Since $B\propto1/r^2$, the energy to leading order in the stretch is
$$\tfrac12k_su^2+hcBJ(J+1)\left(1-\frac{2u}{r_e}\right).$$
It is smallest at $u=2hcBJ(J+1)/(k_sr_e)$, where it has fallen by $2(hcB)^2J^2(J+1)^2/(k_sr_e^2)$. Let $\omega$ be the harmonic vibrational wavenumber, so that $k_s=\mu(hc\omega/\hbar)^2$. With $hcB=\hbar^2/(2\mu r_e^2)$, the fall is $hcDJ^2(J+1)^2$, where
$$D=\frac{4B^3}{\omega^2}.$$
With $\omega=2482$ cm$^{-1}$ and the averaged $B=2.0186$ cm$^{-1}$ used for the shifts, this is $5.34\times10^{-6}$ cm$^{-1}$. The value of $B$ at the minimum, 2.0262 cm$^{-1}$, gives $5.40\times10^{-6}$ cm$^{-1}$; the leading-order treatment does not distinguish the two. Both are values of the PBE0 model: the measured $\omega$ is 2359 cm$^{-1}$ and the measured $D$ is $5.76\times10^{-6}$ cm$^{-1}$, about 7% larger. The shift changes by
$$-D[(J+2)^2(J+3)^2-J^2(J+1)^2].$$
Factor the difference of squares. The difference of the roots is $4J+6=4y$, and their sum is $2J^2+6J+6=2(y^2+\frac34)$. The change is therefore $-8Dy^3-6Dy$.

For $J=6$, $y=7.5$ and the change is $-3420D=-0.018$ cm$^{-1}$. Solving the radial equation on the same potential curve also gives $-0.018$ cm$^{-1}$. For $J=20$ the radial solution lies 0.43 cm$^{-1}$ below the rigid shift of 173.6 cm$^{-1}$, or 0.25% of that shift. The rigid-rotor shifts are thus a good approximation for the strong lines at 300 K. The error of the shift grows roughly as $y^3$; its relative error and the error of the spacing grow as $y^2$. Stretching also changes the powers. The lowered levels raise the power of the $J=20$ line by about 0.5% relative to the $J=6$ line, and the dependence of $\Delta\alpha$ on bond length adds a further correction that is not included here.

Vibrationally excited molecules hardly matter here: the Boltzmann factor of the first excited state is $8\times10^{-6}$ with the computed vibrational spacing of 2458 cm$^{-1}$, and $1.4\times10^{-5}$ with the measured 2330 cm$^{-1}$. The prediction also assumes that the laser stays far from electronic resonance, where $\alpha_{ij}$ would no longer describe the scattering in this simple way.

## Variation 1: identical nuclei of spin zero

*A linear, symmetric molecule has a $^1\Sigma_g^+$ ground state, and each nucleus exchanged by a half-turn has spin 0. Any nucleus at the centre stays in place. What happens to the spectrum in the vibrational ground state?*

**Solution.** Suppose first that one pair of nuclei is exchanged. It has a single spin state, which is symmetric. The nuclei are bosons, so the total wavefunction must be symmetric, and only even $J$ is allowed. The same holds for several pairs of spin-zero nuclei, since exchanging each pair leaves the total wavefunction unchanged.

The selection rule connects even levels with even levels, so the spectrum survives with every second line missing. The first line is still at $6B$, from $J=0$, but the next comes from $J=2$ at $14B$. The spacing is $8B$. The ratio of first shift to spacing is $\frac34$, whereas it is $\frac32$ when all levels are present. This ratio reveals the missing levels even if $B$ is unknown.

## Variation 2: a thermometer

*The two lines joining $J=6$ and $J=8$ in N$_2$ have an anti-Stokes to Stokes power ratio $R=0.767$. Find the temperature. What error follows if the frequency factor is left out?*

**Solution.** Spin weights and Placzek–Teller coefficients cancel from the ratio. Solving the ratio formula for $T$ gives
$$T=\frac{hc\,s_6/k}{4\ln\dfrac{\nu_0+s_6}{\nu_0-s_6}-\ln R}.$$
With $s_6=60.56$ cm$^{-1}$, the first term in the denominator is $4\ln(18857.6/18736.4)=0.0258$, and $-\ln R=0.2653$. Hence $kT/hc=60.56/0.2911=208.0$ cm$^{-1}$. Since 208.51 cm$^{-1}$ corresponds to 300 K, $T=299$ K. The small difference from 300 K comes from the rounding of $R$.

Without the frequency factor, $kT/hc=60.56/0.2653=228.3$ cm$^{-1}$, or 328 K. That is about 10% above the 299 K found with the factor, since $0.2911/0.2653=1.097$. The frequency factor is close to 1, but so is the Boltzmann factor, and the temperature depends on the logarithm of the latter. The method also requires that the detector's relative response at the two wavelengths be known. If $R$ is a ratio of photon counts, the 4 in the formula becomes 3, and the same $R$ gives 306 K. The temperature is nearly proportional to $s_6$, so for real N$_2$ the measured shift should be used: with $s_6=59.67$ cm$^{-1}$, the power ratio $R=0.767$ gives 295 K.

## Values computed for the example and the checks

```
largest error of b against matrix elements: 1.6e-15
depolarization ratio of line 2->4: 0.7500
spin weights, even J and odd J: 6 and 3
mass of 14N (input): 14.003 u
PBE0/cc-pVTZ bond length: 1.0901 angstrom
largest residual of curve fit: 0.35 cm^-1
harmonic wavenumber: 2482 cm^-1
fundamental v=0->1: 2458 cm^-1
B at the minimum: 2.0262 cm^-1
B averaged over v=0 (used below): 2.0186 cm^-1
D = 4B^3/omega^2: 5.34e-06 cm^-1
polarizability along axis: 14.81 a.u.
polarizability across axis: 9.94 a.u.
anisotropy: 4.87 a.u.
temperature: 300 K, kT/hc: 208.51 cm^-1
Boltzmann factor of v=1: 7.6e-06
laser: 532 nm = 18797.0 cm^-1
first shift 6B: 12.111 cm^-1, spacing 4B: 8.074 cm^-1
J = lower level; shift in cm^-1; powers: strongest Stokes = 100
 J  g  b(J->J+2)  population  shift   Stokes  anti-Stokes
 0  6  1.0000     0.0129     12.11    27.1    25.7
 1  3  0.6000     0.0189     20.19    23.9    21.9
 2  6  0.5143     0.0607     28.26    65.5    57.9
 3  3  0.4762     0.0401     36.33    40.0    34.1
 4  6  0.4545     0.0954     44.41    90.7    74.7
 5  3  0.4406     0.0529     52.48    48.7    38.7
 6  6  0.4308     0.1114     60.56   100.0    76.7
 7  3  0.4235     0.0561     68.63    49.4    36.6
 8  6  0.4180     0.1089     76.71    94.6    67.6
 9  3  0.4135     0.0511     84.78    43.9    30.3
10  6  0.4099     0.0932     92.85    79.0    52.7
11  3  0.4070     0.0412    100.93    34.7    22.3
12  6  0.4044     0.0710    109.00    59.3    36.8
13  3  0.4023     0.0298    117.08    24.7    14.8
14  6  0.4004     0.0489    125.15    40.2    23.3
15  3  0.3988     0.0195    133.23    16.0     8.9
16  6  0.3974     0.0305    141.30    24.8    13.4
strongest Stokes line starts from J = 6
its scattered wavelength: 533.72 nm
strongest anti-Stokes line ends at J = 6
envelope peak, numerical: J = 6.19
envelope peak, estimate: J = 6.20
strongest line / mean of neighbours: 2.038
same ratio without spin weights: 1.019
J=0: rigid 12.111, radial solution 12.111, difference -0.000 cm^-1
J=6: rigid 60.557, radial solution 60.539, difference -0.018 cm^-1
J=12: rigid 109.003, radial solution 108.896, difference -0.107 cm^-1
J=20: rigid 173.597, radial solution 173.167, difference -0.429 cm^-1
```
